# Half an electron of each spin: the exact-exchange error in hydrogen: verification in Python

```python
"""
Result under test: a hydrogen 1s orbital phi = exp(-r)/sqrt(pi), held fixed
and occupied by f_up and f_dn electrons, has Hartree + exact exchange energy
J*f_up*f_dn with J = 5/8 hartree. For f_up = f_dn = 1/2 this is 5/32 hartree,
although a one-electron system has no electron repulsion at all.
Symbols: J = self-repulsion integral of phi^2, zeta = orbital exponent,
R = distance of the nuclei in H2, C = its bonding and antibonding orbitals.
Hartree atomic units; eV where labelled.
"""
import numpy as np
import sympy as sp
from scipy import constants, linalg
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, dft, ao2mo

EV = constants.physical_constants["Hartree energy in eV"][0]

# ---- self-repulsion integral, symbolically from the radial density ----
r, s = sp.symbols("r s", positive=True)
p_r = 4 * r**2 * sp.exp(-2 * r)
p_s = p_r.subs(r, s)
inner = sp.integrate(p_s, (s, 0, r)) / r
outer = sp.integrate(sp.expand(p_s / s), (s, r, sp.oo))
potential = sp.expand(inner + outer)
assert sp.simplify(potential - (1/r - sp.exp(-2*r) * (1 + 1/r))) == 0
J_exact = sp.simplify(sp.integrate(sp.expand(p_r * potential), (r, 0, sp.oo)))
assert J_exact == sp.Rational(5, 8)
J = float(J_exact)

# angular average of 1/|r-r'| used in the radial potential
for a, b in [(0.7, 1.9), (2.5, 0.4)]:
    mean = quad(lambda c: 0.5 / np.sqrt(a*a + b*b - 2*a*b*c), -1, 1)[0]
    assert abs(mean - 1 / max(a, b)) < 1e-9


# ---- Gaussian basis: independent two-electron integrals ----
def make_basis(size):
    return {"H": [[0, [0.02 * 2.0**k, 1.0]] for k in range(size)]}


def make_atom(size):
    return gto.M(atom="H 0 0 0", basis=make_basis(size), spin=1,
                 unit="Bohr", verbose=0)


def atom_orbitals(size):
    """Fixed 1s orbital, and the orbital relaxed at half an electron per spin."""
    mol = make_atom(size)
    overlap = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e")
    energies, vectors = linalg.eigh(core, overlap)
    fixed = vectors[:, 0]
    density = np.outer(fixed, fixed)
    previous = 0.0
    for _ in range(200):
        coulomb = np.einsum("ijkl,kl->ij", eri, density)
        exchange = np.einsum("ikjl,kl->ij", eri, density)
        fock = core + coulomb - 0.5 * exchange
        relaxed = linalg.eigh(fock, overlap)[1][:, 0]
        new = np.outer(relaxed, relaxed)
        repulsion = np.einsum("ij,ijkl,kl->", new, eri, new, optimize=True)
        total = np.sum(new * core) + 0.25 * repulsion
        change = abs(total - previous)
        previous = total
        density = 0.5 * (density + new)
    assert change < 1e-9
    return mol, energies[0], fixed, total, relaxed


SMALL, LARGE = 16, 20
_, e1s_small, _, relaxed_small, _ = atom_orbitals(SMALL)
atom, e1s, phi, e_relaxed, phi_relaxed = atom_orbitals(LARGE)
assert abs(e1s + 0.5) < 1e-5
assert abs(relaxed_small - e_relaxed) < 1e-4

# ---- general spin splitting, with an unrestricted Hartree-Fock code ----
D = np.outer(phi, phi)
uhf = scf.uhf.UHF(atom)
splittings = [(1.0, 0.0), (0.75, 0.25), (0.5, 0.5), (0.6, 0.2)]
code_energy = {}
for fu, fd in splittings:
    code_energy[fu, fd] = uhf.energy_elec(np.array([fu * D, fd * D]))[1]
    assert abs(code_energy[fu, fd] - J * fu * fd) < 2e-5
spurious = code_energy[0.5, 0.5]
assert abs(spurious - 5 / 32) < 2e-5
vj, vk = uhf.get_jk(atom, np.array([0.5 * D, 0.5 * D]))
hartree_half = 0.5 * np.sum(D * (vj[0] + vj[1]))
exchange_half = -0.5 * np.sum(0.5 * D * (vk[0] + vk[1]))
assert abs(hartree_half - 5 / 16) < 2e-5
assert abs(exchange_half + 5 / 32) < 2e-5

# ---- one-exponent relaxation, by quadrature on a radial grid ----
grid = np.linspace(0.0, 40.0, 20001)


def energy_of_exponent(zeta):
    u = 2 * zeta**1.5 * grid * np.exp(-zeta * grid)
    slope = np.gradient(u, grid, edge_order=2)
    prob = u**2
    enclosed = cumulative_trapezoid(prob, grid, initial=0)
    inverse = np.zeros_like(grid)
    inverse[1:] = 1 / grid[1:]
    one_body = simpson(0.5 * slope**2 - prob * inverse, x=grid)
    self_rep = 2 * simpson(prob * enclosed * inverse, x=grid)
    return one_body + 0.25 * self_rep


best = minimize_scalar(energy_of_exponent, bounds=(0.6, 1.1), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - 27 / 32) < 1e-4
assert abs(best.fun + 0.5 * (27 / 32)**2) < 1e-5
assert -0.5 < e_relaxed < best.fun

# ---- stretched H2: the same error in a real two-electron system ----
stretched = []
for R in (20.0, 50.0, 100.0):
    h2 = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R)]],
               basis=make_basis(LARGE), unit="Bohr", verbose=0)
    S = h2.intor("int1e_ovlp")
    h_core = h2.intor("int1e_kin") + h2.intor("int1e_nuc")
    rhf = scf.hf.RHF(h2)
    pair = []
    for sign in (1, -1):
        orb = np.concatenate([phi, sign * phi])
        pair.append(orb / np.sqrt(orb @ S @ orb))
    C = np.array(pair).T
    e_det = rhf.energy_tot(2 * np.outer(C[:, 0], C[:, 0]))
    error_per_atom = 0.5 * e_det - e1s
    assert abs(error_per_atom - (5 / 32 - 1 / (4 * R))) < 2e-5
    hm = C.T @ h_core @ C
    g = ao2mo.restore(1, ao2mo.kernel(h2, C), 2)
    ci = np.array([[2*hm[0, 0] + g[0, 0, 0, 0], g[0, 1, 0, 1]],
                   [g[0, 1, 0, 1], 2*hm[1, 1] + g[1, 1, 1, 1]]])
    roots, states = np.linalg.eigh(ci)
    e_ci = roots[0] + h2.energy_nuc()
    assert abs(e_ci + 1.0) < 2e-5
    stretched.append((R, e_det, error_per_atom, e_ci, states[0, 0]**2))

# relaxed atomic orbital also solves the restricted equations of stretched H2
orb = np.concatenate([phi_relaxed, phi_relaxed])
orb = orb / np.sqrt(orb @ S @ orb)
dm = 2 * np.outer(orb, orb)
F = rhf.get_fock(dm=dm)
assert np.max(np.abs(F @ dm @ S - S @ dm @ F)) < 1e-5
e_h2_relaxed = rhf.energy_tot(dm)
assert abs(e_h2_relaxed + 1 / (2 * R) - 2 * e_relaxed) < 1e-5

# ---- PBE and PBE0 on the same fixed density ----
leftover = {}
for name, xc in (("PBE", "pbe,pbe"), ("PBE0", "pbe0")):
    ks = dft.uks.UKS(atom)
    ks.xc = xc
    ks.grids.level = 5
    for label, fu, fd in (("polarised", 1.0, 0.0), ("half-half", 0.5, 0.5)):
        veff = ks.get_veff(atom, np.array([fu * D, fd * D]))
        leftover[name, label] = float(np.real(veff.ecoul + veff.exc))

n = np.exp(-2 * grid) / np.pi
rho = np.zeros((4, grid.size))
rho[0], rho[1] = n, -2 * n
weight = 4 * np.pi * grid**2 * n
ex_pbe = simpson(weight * dft.libxc.eval_xc("pbe,", rho, spin=0)[0], x=grid)
ec_pbe = simpson(weight * dft.libxc.eval_xc(",pbe", rho, spin=0)[0], x=grid)
radial_pbe = 5 / 16 + ex_pbe + ec_pbe
radial_pbe0 = 5 / 16 + 0.75 * ex_pbe + 0.25 * (-5 / 32) + ec_pbe
assert abs(radial_pbe - leftover["PBE", "half-half"]) < 1e-4
assert abs(radial_pbe0 - leftover["PBE0", "half-half"]) < 1e-4
assert leftover["PBE", "half-half"] < leftover["PBE0", "half-half"] < spurious

# ---- output ----
print(f"J, symbolic: {J_exact} = {J:.5f} hartree")
print(f"1s energy, {LARGE} Gaussians: {e1s:.6f} hartree")
print(f"1s energy shift, {SMALL} to {LARGE}: {e1s - e1s_small:.1e} hartree")
print("Hartree + exact exchange, fixed 1s, from the code:")
for (fu, fd), value in code_energy.items():
    print(f"  f_up={fu:.2f} f_dn={fd:.2f}: {abs(value):.5f} hartree")
print(f"half-half Hartree energy: {hartree_half:.5f} hartree")
print(f"half-half exchange energy: {exchange_half:.5f} hartree")
print(f"half-half spurious energy: {spurious:.5f} hartree")
print(f"half-half spurious energy: {spurious * EV:.3f} eV")
print(f"fixed-shape total energy: {e1s + spurious:.5f} hartree")
print(f"best exponent zeta: {best.x:.5f} (27/32 = {27/32:.5f})")
print(f"energy at best zeta: {best.fun:.5f} hartree")
print(f"fully relaxed energy: {e_relaxed:.5f} hartree")
print(f"relaxed shift, {SMALL} to {LARGE}: "
      f"{e_relaxed - relaxed_small:.1e} hartree")
print(f"error left after relaxation: {e_relaxed + 0.5:.5f} hartree")
print(f"error left after relaxation: {(e_relaxed + 0.5) * EV:.3f} eV")
print(f"lowering by relaxation: {(e1s + spurious - e_relaxed) * EV:.3f} eV")
print("stretched H2, fixed 1s orbitals:")
for R, e_det, err, e_ci, w in stretched:
    print(f"  R = {R:.0f} bohr")
    print(f"    one determinant: {e_det:.5f} hartree")
    print(f"    error per atom: {err:.5f} hartree")
    print(f"    two configurations: {e_ci:.5f} hartree")
    print(f"    weight of bonding pair: {w:.3f}")
print(f"relaxed H2 determinant, R = {R:.0f} bohr: {e_h2_relaxed:.5f} hartree")
print("Hartree + exchange-correlation, fixed 1s (exact: 0):")
for (name, label), value in leftover.items():
    print(f"  {name} {label}: {value * EV:.3f} eV")
print(f"PBE exchange, half-half: {ex_pbe:.5f} hartree")
print(f"PBE correlation, half-half: {ec_pbe:.5f} hartree")
print("verified")
```

It prints:

```
J, symbolic: 5/8 = 0.62500 hartree
1s energy, 20 Gaussians: -0.500000 hartree
1s energy shift, 16 to 20: -1.1e-06 hartree
Hartree + exact exchange, fixed 1s, from the code:
  f_up=1.00 f_dn=0.00: 0.00000 hartree
  f_up=0.75 f_dn=0.25: 0.11719 hartree
  f_up=0.50 f_dn=0.50: 0.15625 hartree
  f_up=0.60 f_dn=0.20: 0.07500 hartree
half-half Hartree energy: 0.31250 hartree
half-half exchange energy: -0.15625 hartree
half-half spurious energy: 0.15625 hartree
half-half spurious energy: 4.252 eV
fixed-shape total energy: -0.34375 hartree
best exponent zeta: 0.84375 (27/32 = 0.84375)
energy at best zeta: -0.35596 hartree
fully relaxed energy: -0.35771 hartree
relaxed shift, 16 to 20: -7.6e-07 hartree
error left after relaxation: 0.14229 hartree
error left after relaxation: 3.872 eV
lowering by relaxation: 0.380 eV
stretched H2, fixed 1s orbitals:
  R = 20 bohr
    one determinant: -0.71250 hartree
    error per atom: 0.14375 hartree
    two configurations: -1.00000 hartree
    weight of bonding pair: 0.500
  R = 50 bohr
    one determinant: -0.69750 hartree
    error per atom: 0.15125 hartree
    two configurations: -1.00000 hartree
    weight of bonding pair: 0.500
  R = 100 bohr
    one determinant: -0.69250 hartree
    error per atom: 0.15375 hartree
    two configurations: -1.00000 hartree
    weight of bonding pair: 0.500
relaxed H2 determinant, R = 100 bohr: -0.72042 hartree
Hartree + exchange-correlation, fixed 1s (exact: 0):
  PBE polarised: 0.016 eV
  PBE half-half: 1.186 eV
  PBE0 polarised: -0.029 eV
  PBE0 half-half: 1.851 eV
PBE exchange, half-half: -0.25400 hartree
PBE correlation, half-half: -0.01491 hartree
verified
```
